# When the quasi-static terrace approximation holds in step flow without desorption: a program that tests the result

```python
"""Quasi-static terrace approximation in step-flow growth without desorption.

Result under test: with P = Omega*F*l^2/D, step speeds of the quasi-static
theory have errors of order P, but a disturbance exp(i*k*n + sigma*tau) of the
terrace widths has sigma = i sin k - (P/6)(1 - cos k)^2 + O(P^2), so that the
terms neglected by the quasi-static theory decide the stability.

Symbols: Omega atomic area, F flux, D diffusivity, l mean terrace width.
Lengths are in l, time tau in deposited layers, and the excess adatom coverage
is P*w. Terrace n lies ahead of step n, and steps move towards +x.
Steps keep w = 0, except in the separate slow-attachment test, where
delta = D/(kappa*l) and kappa is the attachment coefficient.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Chebyshev collocation on the unit interval
M = 12
j = np.arange(M + 1)
x = np.cos(np.pi * j / M)
scale = np.where((j == 0) | (j == M), 2.0, 1.0) * (-1.0) ** j
diff = x[:, None] - x[None, :] + np.eye(M + 1)
Dx = np.outer(scale, 1 / scale) / diff
Dx -= np.diag(Dx.sum(axis=1))
eta = (1 - x) / 2
D1 = -2 * Dx
D2 = D1 @ D1
moments = np.zeros(M + 1)
moments[0] = 1.0
weights = np.linalg.solve(
    np.polynomial.legendre.legvander(2 * eta - 1, M).T, moments)


def unpack(state, N):
    w = np.zeros((N, M + 1), dtype=state.dtype)
    w[:, 1:-1] = state[:N * (M - 1)].reshape(N, M - 1)
    return w, state[N * (M - 1):N * M]


def slopes_and_speeds(w, L):
    slope = (w @ D1.T) / L[:, None]
    return slope, slope[:, 0] - np.roll(slope[:, -1], 1)


def full_rhs(tau, state, P, N):
    """Full moving-boundary problem; last entry is the mean step position."""
    w, L = unpack(state, N)
    slope, speed = slopes_and_speeds(w, L)
    widening = np.roll(speed, -1) - speed
    grid_speed = speed[:, None] + eta * widening[:, None]
    w_rate = ((w @ D2.T) / L[:, None] ** 2 + 1) / P + grid_speed * slope
    return np.concatenate([w_rate[:, 1:-1].ravel(), widening, [speed.mean()]])


def grow(widths, P, tau_end):
    """Start deposition at tau = 0 with no excess adatoms."""
    N = len(widths)
    start = np.concatenate([np.zeros(N * (M - 1)), widths, [0.0]])
    run = solve_ivp(full_rhs, (0, tau_end), start, method="Radau",
                    args=(P, N), rtol=1e-9, atol=1e-11)
    assert run.success
    w, L = unpack(run.y[:, -1], N)
    return w, L, slopes_and_speeds(w, L)[1], run.y[-1, -1]


def quasi_static_speed(L):
    return (L + np.roll(L, 1)) / 2


def first_order_speed(L, P):
    v = quasi_static_speed(L)
    v_next = np.roll(v, -1)
    to_rear_step = L / 2 + P * L**2 * (2 * v - v_next) / 12
    to_front_step = L / 2 - P * L**2 * (2 * v_next - v) / 12
    return to_rear_step + np.roll(to_front_step, 1)


def uniform_profile(y, P):
    return (np.expm1(-P * y) / np.expm1(-P) - y) / P


def share_ahead(P):
    return -1 / np.expm1(-P) - 1 / P


def uniform_state(P, N):
    return np.concatenate([np.tile(uniform_profile(eta[1:-1], P), N),
                           np.ones(N), [0.0]])


# Model parameters (nm, s)
Omega, F, D, width, c_eq = 0.1, 1.0, 1.0e5, 100.0, 0.2
P = Omega * F * width**2 / D
layer_time = 1 / (Omega * F)
print(f"atomic area {Omega} nm^2, flux {F} nm^-2 s^-1, D {D:.0f} nm^2/s")
print(f"mean terrace width {width:.0f} nm, c_eq {c_eq} nm^-2")
print(f"Peclet number P = {P:.4f}")
print(f"time per layer = {layer_time:.2f} s")
print(f"mean step speed = {Omega * F * width:.2f} nm/s")
print(f"terrace relaxation time = {width**2 / (np.pi**2 * D):.5f} s")

# Exact uniform train: a stationary state of the full problem with speed 1
for P_test in (P, 0.5, 1.0):
    residual = full_rhs(0, uniform_state(P_test, 3), P_test, 3)
    residual[-1] -= 1
    assert np.max(np.abs(residual)) < 1e-6
    w_uniform, L_uniform = unpack(uniform_state(P_test, 3), 3)
    slope_uniform = slopes_and_speeds(w_uniform, L_uniform)[0]
    assert abs(slope_uniform[0, 0] - share_ahead(P_test)) < 1e-8
    print(f"uniform train, P = {P_test:.2f}: share from ahead = "
          f"{share_ahead(P_test):.5f}, 1/2+P/12 = {0.5 + P_test / 12:.5f}")
assert abs(share_ahead(P) - 0.5 - P / 12) < P**2

# Step speeds on unequal terraces
errors = []
for P_test in (P, 2 * P):
    w, L, speed, _ = grow(np.array([0.7, 1.0, 1.3]), P_test, 0.5)
    v0, v1 = quasi_static_speed(L), first_order_speed(L, P_test)
    errors.append([np.max(np.abs(speed - v0)), np.max(np.abs(speed - v1))])
    print(f"three terraces after 0.5 layers, P = {P_test:.2f} (units of l):")
    print("  widths            ", np.round(L, 5))
    print("  speed, full       ", np.round(speed, 6))
    print("  speed, quasi-stat.", np.round(v0, 6))
    print("  speed, first order", np.round(v1, 6))
    print(f"  largest error: quasi-static {errors[-1][0]:.2e}, "
          f"first order {errors[-1][1]:.2e}")
ratio0, ratio1 = np.array(errors[1]) / np.array(errors[0])
print(f"error ratio on doubling P: {ratio0:.2f} and {ratio1:.2f}")
assert 1.7 < ratio0 < 2.3
assert ratio1 > 3.3

# Growth rates from the Jacobian of the full problem, by complex steps
N = 6
k_values = 2 * np.pi * np.arange(N) / N
rate_errors = []
for P_test in (P, 2 * P):
    base = uniform_state(P_test, N).astype(complex)
    jacobian = np.empty((base.size, base.size))
    for col in range(base.size):
        shifted = base.copy()
        shifted[col] += 1e-30j
        jacobian[:, col] = full_rhs(0, shifted, P_test, N).imag / 1e-30
    modes = np.linalg.eigvals(jacobian)
    predicted = 1j * np.sin(k_values) - P_test / 6 * (1 - np.cos(k_values))**2
    nearest = np.array([modes[np.argmin(np.abs(modes - s))]
                        for s in predicted])
    rate_errors.append(np.max(np.abs(nearest - predicted)))
    if P_test == P:
        print("growth rates per layer, P =", round(P, 4))
        for m in (1, 2, 3):
            print(f"  k = {m}*pi/3: full {nearest[m].real:.6f} "
                  f"{nearest[m].imag:+.6f}i, formula "
                  f"{predicted[m].real:.6f} {predicted[m].imag:+.6f}i")
            assert abs(nearest[m].real / predicted[m].real - 1) < 0.05
        fast = modes[np.abs(modes) > 10]
        slowest_fast = -np.max(fast.real)
        print(f"slowest transient rate: full {slowest_fast:.1f}, "
              f"pi^2/P {np.pi**2 / P:.1f} per layer")
        assert abs(slowest_fast * P / np.pi**2 - 1) < 0.05
print(f"largest growth-rate error: {rate_errors[0]:.2e} at P, "
      f"{rate_errors[1]:.2e} at 2P")
assert rate_errors[0] < 10 * P**2
assert rate_errors[1] / rate_errors[0] > 3.5

# Alternating terrace widths over many layers
a_start, layers = 0.4, 150.0
start_widths = np.array([1 + a_start, 1 - a_start])
w, L, speed, position = grow(start_widths, P, layers)
a_end = (L[0] - L[1]) / 2
a_formula = a_start * np.exp(-2 * P * layers / 3)
v_start = quasi_static_speed(start_widths)
print(f"alternating widths, start: {width * start_widths[0]:.1f} and "
      f"{width * start_widths[1]:.1f} nm")
print(f"  quasi-static speeds: {v_start[0]:.3f}, {v_start[1]:.3f} "
      "(equal: widths stay)")
print(f"  after {layers:.0f} layers ({layers * layer_time:.0f} s), full: "
      f"{width * L[0]:.2f} and {width * L[1]:.2f} nm")
print(f"  same, first-order formula: {width * (1 + a_formula):.2f} and "
      f"{width * (1 - a_formula):.2f} nm")
print(f"  decay time 3/(2P) = {1.5 / P:.1f} layers = "
      f"{1.5 / P * layer_time:.0f} s")
assert abs(a_end / a_formula - 1) < 3 * P

# Adatoms stored on the terraces equal the lag of the steps
stored = P * np.mean(L * (w @ weights))
stored_formula = P * np.mean(L**3) / 12
assert abs(position + stored - layers) < 1e-5
assert abs(stored / stored_formula - 1) < 0.01
print(f"  stored excess coverage: full {stored:.6f}, "
      f"formula {stored_formula:.6f}")
print(f"  mean lag of the steps = {width * (layers - position):.4f} nm")
peak = P * start_widths[0]**2 / 8
print(f"  largest quasi-static supersaturation (c-c_eq)/c_eq = "
      f"{peak / (Omega * c_eq):.4f}")

# Slow attachment: relaxation with the steps held fixed
inner, edge = np.arange(1, M), np.array([0, M])


def relaxation_number(delta):
    """Smallest q^2 of phi'' = -q^2 phi with attachment at both edges."""
    conditions = D1[edge].copy()
    conditions[0, 0] -= 1 / delta
    conditions[1, M] += 1 / delta
    edge_values = -np.linalg.solve(conditions[:, edge], conditions[:, inner])
    operator = D2[np.ix_(inner, inner)] + D2[np.ix_(inner, edge)] @ edge_values
    return np.min(-np.linalg.eigvals(operator).real)


for delta in (0.001, 0.1, 1.0, 10.0, 50.0):
    q2 = relaxation_number(delta)
    q_root = brentq(lambda q: q * np.sin(q / 2) - np.cos(q / 2) / delta,
                    1e-6, np.pi)
    assert abs(q2 / q_root**2 - 1) < 1e-6
    bound_ratio = 1 / (q2 * (1 / 12 + delta / 2))
    assert 1 - 1e-6 < bound_ratio < 12 / np.pi**2 + 1e-6
    if delta in (0.001, 1.0, 50.0):
        print(f"delta = {delta}: relaxation time {P / q2:.5f} layers, "
              f"P(1/12+delta/2) = {P * (1 / 12 + delta / 2):.5f}")
print(f"delta = {delta}: attachment coefficient kappa = "
      f"{D / (delta * width):.1f} nm/s")

print("tests ok")
```

Running it gives:

```
atomic area 0.1 nm^2, flux 1.0 nm^-2 s^-1, D 100000 nm^2/s
mean terrace width 100 nm, c_eq 0.2 nm^-2
Peclet number P = 0.0100
time per layer = 10.00 s
mean step speed = 10.00 nm/s
terrace relaxation time = 0.01013 s
uniform train, P = 0.01: share from ahead = 0.50083, 1/2+P/12 = 0.50083
uniform train, P = 0.50: share from ahead = 0.54149, 1/2+P/12 = 0.54167
uniform train, P = 1.00: share from ahead = 0.58198, 1/2+P/12 = 0.58333
three terraces after 0.5 layers, P = 0.01 (units of l):
  widths             [0.65571 1.14454 1.19975]
  speed, full        [0.927255 0.900497 1.17227 ]
  speed, quasi-stat. [0.927732 0.900124 1.172144]
  speed, first order [0.927255 0.900497 1.172266]
  largest error: quasi-static 4.78e-04, first order 3.82e-06
three terraces after 0.5 layers, P = 0.02 (units of l):
  widths             [0.65641 1.14372 1.19987]
  speed, full        [0.927183 0.900807 1.172059]
  speed, quasi-stat. [0.92814  0.900066 1.171794]
  speed, first order [0.927184 0.900809 1.172043]
  largest error: quasi-static 9.57e-04, first order 1.53e-05
error ratio on doubling P: 2.00 and 3.99
growth rates per layer, P = 0.01
  k = 1*pi/3: full -0.000417 +0.866027i, formula -0.000417 +0.866025i
  k = 2*pi/3: full -0.003750 +0.866037i, formula -0.003750 +0.866025i
  k = 3*pi/3: full -0.006667 +0.000000i, formula -0.006667 +0.000000i
slowest transient rate: full 987.0, pi^2/P 987.0 per layer
largest growth-rate error: 1.14e-05 at P, 4.55e-05 at 2P
alternating widths, start: 140.0 and 60.0 nm
  quasi-static speeds: 1.000, 1.000 (equal: widths stay)
  after 150 layers (1500 s), full: 114.72 and 85.28 nm
  same, first-order formula: 114.72 and 85.28 nm
  decay time 3/(2P) = 150.0 layers = 1500 s
  stored excess coverage: full 0.000887, formula 0.000887
  mean lag of the steps = 0.0887 nm
  largest quasi-static supersaturation (c-c_eq)/c_eq = 0.1225
delta = 0.001: relaxation time 0.00102 layers, P(1/12+delta/2) = 0.00084
delta = 1.0: relaxation time 0.00586 layers, P(1/12+delta/2) = 0.00583
delta = 50.0: relaxation time 0.25083 layers, P(1/12+delta/2) = 0.25083
delta = 50.0: attachment coefficient kappa = 20.0 nm/s
tests ok
```
